# The EDIIS coefficient problem in Hartree-Fock need not be convex: test program

```python
# Result under test: the EDIIS function f(c) = E(sum_i c_i D_i) on the simplex
# (c_i >= 0, sum c_i = 1) is convex for the Hartree functional, but exchange
# makes the Hartree-Fock quadratic form indefinite, so that a local solver can
# stop at a minimum that is not global.
# D: density matrices (alpha, beta) in an orthonormal orbital basis; F: Fock
# matrices; B_ij = Tr (F_i-F_j)(D_i-D_j), summed over spin; J, K: Coulomb and
# exchange integrals; m_ab = J_ab - K_ab. Energies are in hartree.
# Example: Li atom, determinants 1s2 2s, 1s2 2p, 1s2 2p' from Li+ orbitals.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from scipy.optimize import minimize
from pyscf import gto, scf, ao2mo

rng = np.random.default_rng(7)
HARTREE_EV = constants.value("Hartree energy in eV")

# ---------- orbitals and integrals ----------
ion = gto.M(atom="Li 0 0 0", basis="cc-pvdz", charge=1, spin=0, verbose=0)
mf = scf.RHF(ion)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-8
mf.kernel()
assert mf.converged
C, eps = mf.mo_coeff, mf.mo_energy
n = C.shape[1]
h = C.T @ mf.get_hcore() @ C
eri = ao2mo.restore(1, ao2mo.kernel(ion, C), n)
is_p = np.array(["p" in lab.split()[2] for lab in ion.ao_labels()])
assert np.abs(C[~is_p, 2:5]).max() < 1e-5      # orbitals 2,3,4 are the 2p set
assert np.abs(C[is_p, 1]).max() < 1e-5         # orbital 1 is 2s
assert abs(eps[2] - eps[4]) < 1e-6


def fock(D, exchange=1.0):
    coulomb = np.einsum("pqrs,rs->pq", eri, D[0] + D[1])
    exch = [np.einsum("prsq,rs->pq", eri, d) for d in D]
    return np.array([h + coulomb - exchange * k for k in exch])


def energy(D, exchange=1.0):
    return 0.5 * np.sum(D * (h + fock(D, exchange)))


def determinant(alpha, beta):
    D = np.zeros((2, n, n))
    for spin, occupied in enumerate((alpha, beta)):
        for k in occupied:
            D[spin, k, k] = 1.0
    return D


def ediis_data(points, exchange=1.0):
    E = np.array([energy(D, exchange) for D in points])
    F = [fock(D, exchange) for D in points]
    B = np.array([[np.sum((Fi - Fj) * (Di - Dj))
                   for Fj, Dj in zip(F, points)]
                  for Fi, Di in zip(F, points)])
    return E, B, F


def ediis(c, E, B):
    return c @ E - 0.25 * c @ B @ c


tangent = null_space(np.ones((1, 3)))


def tangent_eigenvalues(B):
    return np.linalg.eigvalsh(tangent.T @ (-0.5 * B) @ tangent)


# ---------- three stored points ----------
names = ["2s", "2p", "2p'"]
orbs = [1, 2, 3]
points = np.array([determinant([0, a], [0]) for a in orbs])
E, B, F = ediis_data(points)
E_ion = energy(determinant([0], [0]))
assert abs(E_ion - mf.e_tot) < 1e-8
assert np.allclose(E - E_ion, eps[orbs], atol=1e-6)
m = np.array([[eri[a, a, b, b] - eri[a, b, a, b] for b in orbs] for a in orbs])

# EDIIS and ADIIS functions against the energy of the mixed density
for c in rng.dirichlet(np.ones(3), 20):
    mixed = np.einsum("i,ispq->spq", c, points)
    direct = energy(mixed)
    assert abs(direct - ediis(c, E, B)) < 1e-10
    step_D = mixed - points[2]
    step_F = np.einsum("i,ispq->spq", c, np.array(F)) - F[2]
    adiis = E[2] + np.sum(F[2] * step_D) + 0.5 * np.sum(step_D * step_F)
    assert abs(direct - adiis) < 1e-10
    model = E_ion + c @ eps[orbs] + 0.5 * c @ m @ c
    assert abs(direct - model) < 1e-6

# ---------- spectrum of the quadratic form on traceless density changes ----------
basis = []
for p in range(n):
    for q in range(p):
        X = np.zeros((n, n))
        X[p, q] = X[q, p] = np.sqrt(0.5)
        basis.append(X.ravel())
for v in null_space(np.ones((1, n))).T:
    basis.append(np.diag(v).ravel())
U = np.array(basis).T
V = U.T @ eri.reshape(n * n, n * n) @ U
X = U.T @ np.einsum("prsq->pqrs", eri).reshape(n * n, n * n) @ U
hartree_spec = np.linalg.eigvalsh(np.block([[V, V], [V, V]]))
exchange_spec = np.linalg.eigvalsh(X)
uhf_spec = np.linalg.eigvalsh(np.block([[V - X, V], [V, V - X]]))
rhf_spec = np.linalg.eigvalsh(V - 0.5 * X)
assert hartree_spec[0] > -1e-9 and exchange_spec[0] > -1e-9
assert uhf_spec[0] < -1e-3 and uhf_spec[-1] > 1e-3
assert rhf_spec[0] < -1e-3 and rhf_spec[-1] > 1e-3

# ---------- one-orbital replacement always gives a concave segment ----------
for _ in range(20):
    Q = np.linalg.qr(rng.normal(size=(n, 4)))[0]
    angle = rng.uniform(0.2, 1.5)
    new = np.cos(angle) * Q[:, 2] + np.sin(angle) * Q[:, 3]
    shared = Q[:, :2] @ Q[:, :2].T
    delta = np.zeros((2, n, n))
    delta[0] = (shared + np.outer(new, new)) - Q[:, :3] @ Q[:, :3].T
    curvature = np.sum(delta * (fock(delta) - h))
    w, vec = np.linalg.eigh(delta[0])
    a, b, s = vec[:, -1], vec[:, 0], w[-1]
    assert abs(w[0] + s) < 1e-10 and np.abs(w[1:-1]).max() < 1e-10
    J = np.einsum("pqrs,p,q,r,s", eri, a, a, b, b, optimize=True)
    K = np.einsum("pqrs,p,q,r,s", eri, a, b, a, b, optimize=True)
    assert J > K and abs(curvature + 2 * s**2 * (J - K)) < 1e-9

# ---------- vertices are local minima; barrier on the 2p-2s edge ----------
slope = np.zeros((3, 3))
for i, j in itertools.permutations(range(3), 2):
    d = points[j] - points[i]
    slope[i, j] = (energy(points[i] + 0.01 * d)
                   - energy(points[i] - 0.01 * d)) / 0.02
    assert slope[i, j] > 0
    assert abs(slope[i, j] - (eps[orbs[j]] - eps[orbs[i]] + m[i, j])) < 1e-6
barrier = slope[1, 0]**2 / (4 * m[0, 1])
top = slope[1, 0] / (2 * m[0, 1])
t_scan = np.linspace(0, 1, 401)
edge = np.array([energy((1 - t) * points[1] + t * points[0]) for t in t_scan])
assert abs(edge.max() - E[1] - barrier) < 1e-5
assert abs(t_scan[edge.argmax()] - top) < 0.005
hf_tangent = tangent_eigenvalues(B)
assert hf_tangent[-1] < 0


# ---------- local and global solvers ----------
def project(y):
    u = np.sort(y)[::-1]
    excess = (np.cumsum(u) - 1) / np.arange(1, len(y) + 1)
    k = np.nonzero(u > excess)[0][-1]
    return np.maximum(y - excess[k], 0)


def descend(c, E, B, step):
    for _ in range(5000):
        new = project(c - step * (E - 0.5 * B @ c))
        if np.abs(new - c).max() < 1e-13:
            return new
        c = new
    return c


def global_minimum(E, H):
    """Lowest feasible stationary point of c.E + c.H.c/2 over all faces."""
    best = (np.inf, None)
    size = len(E)
    for k in range(1, size + 1):
        for face in itertools.combinations(range(size), k):
            f = list(face)
            kkt = np.ones((k + 1, k + 1))
            kkt[:k, :k] = H[np.ix_(f, f)]
            kkt[k, k] = 0
            if np.linalg.cond(kkt) > 1e12:
                continue
            part = np.linalg.solve(kkt, np.append(-E[f], 1.0))[:k]
            if part.min() >= -1e-12:
                c = np.zeros(size)
                c[f] = part
                value = c @ E + 0.5 * c @ H @ c
                if value < best[0]:
                    best = (value, c)
    return best


grid = np.array([(i, j, 200 - i - j) for i in range(201)
                 for j in range(201 - i)]) / 200
for _ in range(30):
    H = rng.normal(size=(3, 3))
    H = H + H.T
    lin = rng.normal(size=3)
    scan = (grid @ lin + 0.5 * np.einsum("gi,ij,gj->g", grid, H, grid)).min()
    found = global_minimum(lin, H)[0]
    assert found <= scan + 1e-10 and scan - found < 1e-3

E_best, c_best = global_minimum(E, -0.5 * B)
scan = (grid @ E - 0.25 * np.einsum("gi,ij,gj->g", grid, B, grid)).min()
assert abs(scan - E_best) < 1e-9 and c_best[0] > 1 - 1e-9

starts = rng.dirichlet(np.ones(3), 300)
ends = np.array([descend(c, E, B, 0.5) for c in starts])
assert ends.max(axis=1).min() > 1 - 1e-6
counts = np.bincount(ends.argmax(axis=1), minlength=3)
assert counts.min() > 0
equal_end = descend(np.ones(3) / 3, E, B, 0.5)

slsqp_start = np.array([0.1, 0.8, 0.1])
local = minimize(lambda c: ediis(c, E, B) - E[0], slsqp_start,
                 jac=lambda c: E - 0.5 * B @ c, method="SLSQP",
                 bounds=[(0, 1)] * 3, options={"ftol": 1e-12},
                 constraints={"type": "eq", "fun": lambda c: c.sum() - 1,
                              "jac": lambda c: np.ones(3)})
assert local.success and abs(local.x[1] - 1) < 1e-6
missed = ediis(local.x, E, B) - E_best
assert missed > 0.01

# ---------- control: same densities, exchange removed ----------
E_h, B_h, _ = ediis_data(points, exchange=0.0)
h_tangent = tangent_eigenvalues(B_h)
assert h_tangent[0] > 0
control = np.array([descend(c, E_h, B_h, 5.0)
                    for c in np.vstack([np.eye(3), starts[:10]])])
control_E = np.array([ediis(c, E_h, B_h) for c in control])
assert np.ptp(control_E) < 1e-9
assert abs(control_E[0] - global_minimum(E_h, -0.5 * B_h)[0]) < 1e-9

# ---------- a triangle whose Hessian has both signs ----------
promoted = determinant([3, 1], [3])            # both 1s electrons moved to 2p'
_, B_mix, _ = ediis_data([points[0], points[1], promoted])
mix_tangent = tangent_eigenvalues(B_mix)
assert B_mix[0, 1] < 0 < B_mix[0, 2]
assert mix_tangent[0] < 0 < mix_tangent[1]


# ---------- plain aufbau iteration, stopped once the energy is steady ----------
# The 2p state is an unstable fixed point: a small s-p admixture grows about
# 1.7-fold per step. The loop ends there only because the energy test stops it;
# iterated much further, rounding errors alone can carry it to the 2s state.
def iterate(D):
    old = energy(D)
    for _ in range(100):
        vec = [np.linalg.eigh(f)[1] for f in fock(D)]
        D = np.array([v[:, :k] @ v[:, :k].T for v, k in zip(vec, (2, 1))])
        new = energy(D)
        if abs(new - old) < 1e-11:
            break
        old = new
    assert abs(new - old) < 1e-8
    return new, D


atom = gto.M(atom="Li 0 0 0", basis="cc-pvdz", spin=1, verbose=0)
relaxed = []
for start in points[:2]:
    value, D = iterate(start)
    check = scf.UHF(atom)
    check.conv_tol = 1e-11
    reference = check.kernel(dm0=np.array([C @ d @ C.T for d in start]))
    assert check.converged and abs(reference - value) < 1e-6
    relaxed.append(value)
p_weight = D[0, 2, 2]
assert p_weight > 0.9 and relaxed[1] - relaxed[0] > 0.01

# ---------- printed numbers ----------
print(f"basis functions, cc-pVDZ: {n}")
print(f"E(Li+) = {E_ion:.6f} hartree")
for k in range(3):
    print(f"{names[k]}: orbital energy {eps[orbs[k]]:.6f}, "
          f"determinant energy {E[k]:.6f} hartree")
for i, j in ((0, 1), (0, 2), (1, 2)):
    a, b = orbs[i], orbs[j]
    print(f"{names[i]},{names[j]}: J {eri[a, a, b, b]:.6f}, "
          f"K {eri[a, b, a, b]:.6f}, J-K {m[i, j]:.6f} hartree")
    print(f"  edge curvature B = {B[i, j]:.6f} hartree")
for i, j in itertools.permutations(range(3), 2):
    print(f"slope from {names[i]} towards {names[j]}: "
          f"{slope[i, j]:.6f} hartree")
print(f"barrier from 2p to 2s: {barrier:.6f} hartree")
print(f"2s weight at barrier top: {top:.4f}")
print("HF Hessian on simplex, eigenvalues (hartree):", np.round(hf_tangent, 6))
print("Hartree-only Hessian eigenvalues (hartree):", np.round(h_tangent, 6))
print("mixed triangle Hessian eigenvalues (hartree):", np.round(mix_tangent, 6))
print(f"curvature B, 2s to core-promoted: {B_mix[0, 2]:.6f} hartree")
print(f"unrestricted form, lowest/highest eigenvalue: "
      f"{uhf_spec[0]:.4f} / {uhf_spec[-1]:.4f} hartree")
print(f"unrestricted form, negative eigenvalues: "
      f"{np.sum(uhf_spec < -1e-9)} of {len(uhf_spec)}")
print(f"closed-shell form, lowest/highest eigenvalue: "
      f"{rhf_spec[0]:.4f} / {rhf_spec[-1]:.4f} hartree")
print(f"random starts: {len(starts)}; ends at 2s, 2p, 2p':", counts)
print("equal-weight start ends at weights:", np.round(equal_end, 4))
print("SLSQP start weights:", slsqp_start)
print("SLSQP final weights:", np.round(np.abs(local.x), 6))
print("global minimum weights:", np.round(np.abs(c_best), 6))
print(f"global minimum energy: {E_best:.6f} hartree")
print(f"energy missed by SLSQP: {missed:.6f} hartree "
      f"= {missed * HARTREE_EV:.4f} eV")
print("Hartree-only minimum weights:", np.round(control[0], 4))
print(f"Hartree-only spread over starts: {np.ptp(control_E):.1e} hartree")
print(f"relaxed SCF energy from 2s: {relaxed[0]:.6f} hartree")
print(f"SCF energy from 2p, stopped at unstable fixed point: {relaxed[1]:.6f} hartree")
print(f"relaxed gap: {relaxed[1] - relaxed[0]:.6f} hartree "
      f"= {(relaxed[1] - relaxed[0]) * HARTREE_EV:.4f} eV")
print(f"weight of original 2p after relaxation: {p_weight:.6f}")
print("tests ok")
```

Running it gives:

```
basis functions, cc-pVDZ: 14
E(Li+) = -7.236119 hartree
2s: orbital energy -0.196297, determinant energy -7.432416 hartree
2p: orbital energy -0.128453, determinant energy -7.364572 hartree
2p': orbital energy -0.128453, determinant energy -7.364572 hartree
2s,2p: J 0.208630, K 0.044029, J-K 0.164601 hartree
  edge curvature B = -0.329203 hartree
2s,2p': J 0.208630, K 0.044029, J-K 0.164601 hartree
  edge curvature B = -0.329203 hartree
2p,2p': J 0.182362, K 0.010845, J-K 0.171517 hartree
  edge curvature B = -0.343033 hartree
slope from 2s towards 2p: 0.232445 hartree
slope from 2s towards 2p': 0.232445 hartree
slope from 2p towards 2s: 0.096758 hartree
slope from 2p towards 2p': 0.171517 hartree
slope from 2p' towards 2s: 0.096758 hartree
slope from 2p' towards 2p: 0.171517 hartree
barrier from 2p to 2s: 0.014219 hartree
2s weight at barrier top: 0.2939
HF Hessian on simplex, eigenvalues (hartree): [-0.171517 -0.162296]
Hartree-only Hessian eigenvalues (hartree): [0.006675 0.02169 ]
mixed triangle Hessian eigenvalues (hartree): [-0.183027  0.979647]
curvature B, 2s to core-promoted: 1.611026 hartree
unrestricted form, lowest/highest eigenvalue: -1.5912 / 1.0711 hartree
unrestricted form, negative eigenvalues: 203 of 208
closed-shell form, lowest/highest eigenvalue: -0.1857 / 0.5355 hartree
random starts: 300; ends at 2s, 2p, 2p': [213  40  47]
equal-weight start ends at weights: [1. 0. 0.]
SLSQP start weights: [0.1 0.8 0.1]
SLSQP final weights: [0. 1. 0.]
global minimum weights: [1. 0. 0.]
global minimum energy: -7.432416 hartree
energy missed by SLSQP: 0.067844 hartree = 1.8461 eV
Hartree-only minimum weights: [1. 0. 0.]
Hartree-only spread over starts: 0.0e+00 hartree
relaxed SCF energy from 2s: -7.432421 hartree
SCF energy from 2p, stopped at unstable fixed point: -7.364596 hartree
relaxed gap: 0.067824 hartree = 1.8456 eV
weight of original 2p after relaxation: 1.000000
tests ok
```
